**Four conical intersections and the electronic sign in the quadratic E-e model**

The coupling is w = Fz + G z̄², where z = x + iy is the mass-weighted distortion, F and G are the linear and quadratic coupling constants, and K is the force constant. The sheets meet at the origin (index +1) and at three points with |z| = F/G (index −1 each), so a loop round all four has winding −2 and leaves the real electronic state's sign unchanged. The program solves for the zeros algebraically and asserts their positions, indices and cone slopes. It follows numerically diagonalized states round six loops and asserts that the sign is −1 raised to the number of enclosed points. It also asserts the minima, saddles and energy cost for three values of G/K, the cubic-coupling threshold, the spin-orbit phase error, and a doubly degenerate vibronic ground level. For rough parameters in the regime of an axial divacancy in 4H-SiC, the output puts the outer points about 10 eV above the central one. A positive cubic coupling just above 0.17 % of the linear one at the minima would remove them, so for this defect they lie outside the model's range of validity.

## Verification by program

```python
"""
Result under test: in the E-e Jahn-Teller model with linear and quadratic coupling
    H = K|z|^2/2 + Re(w) sigma_z + Im(w) sigma_x,   w = F z + G conj(z)^2,
the two sheets meet at z = 0 and at three points with |z| = F/G and polar angles
60, 180, 300 degrees. Their winding numbers are +1, -1, -1, -1, so a loop around
all four leaves the sign of the real electronic state unchanged.
Symbols: z = x + i y  mass-weighted distortion (nm sqrt(u)); K force constant;
F, G linear and quadratic coupling (F > 0, 0 < G < K/2); g = G/K;
C optional cubic coupling C |z|^2 z; h half the spin-orbit splitting (h sigma_y).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize


def coupling(z, F, G, C=0.0):
    return F * z + G * np.conj(z) ** 2 + C * np.abs(z) ** 2 * z


def electronic_matrix(w, h=0.0):
    w = np.atleast_1d(w)
    m = np.zeros((len(w), 2, 2), dtype=complex if h else float)
    m[:, 0, 0] = w.real
    m[:, 1, 1] = -w.real
    m[:, 0, 1] = w.imag - (1j * h if h else 0)
    m[:, 1, 0] = w.imag + (1j * h if h else 0)
    return m


def lower_energy(z, K, F, G):
    w = coupling(complex(z), F, G)
    return K * abs(z) ** 2 / 2 + np.linalg.eigvalsh(electronic_matrix(w)[0])[0]


def loop_overlaps(w, h=0.0):
    states = np.linalg.eigh(electronic_matrix(w, h))[1][:, :, 0]
    overlaps = np.sum(np.conj(states) * np.roll(states, -1, axis=0), axis=1)
    assert np.min(np.abs(overlaps)) > 0.9      # the loop is sampled finely enough
    return overlaps


def transported_sign(w):
    return int(np.prod(np.sign(loop_overlaps(w))))


def winding(w):
    turns = np.sum(np.angle(np.roll(w, -1) / w)) / (2 * np.pi)
    assert abs(turns - round(turns)) < 1e-8
    return int(round(turns))


phi = np.linspace(0, 2 * np.pi, 4000, endpoint=False)
unit_circle = np.exp(1j * phi)

# ---- symmetry: which quadratic terms are allowed, and covariance of the matrix
turn = np.exp(2j * np.pi / 3)
z_test = 0.37 + 0.81j
allowed = []
for a, b in [(2, 0), (1, 1), (0, 2)]:
    projected = sum(turn ** (-k) * (turn ** k * z_test) ** a
                    * np.conj(turn ** k * z_test) ** b for k in range(3)) / 3
    if abs(projected) > 1e-10:
        allowed.append((a, b))
assert allowed == [(0, 2)]
angle = -2 * np.pi / 3
U = np.array([[np.cos(angle), -np.sin(angle)], [np.sin(angle), np.cos(angle)]])
before = electronic_matrix(coupling(z_test, 1.0, 0.3))[0]
after = electronic_matrix(coupling(turn * z_test, 1.0, 0.3))[0]
assert np.allclose(after, U @ before @ U.T, atol=1e-12)

# ---- example parameters: rough values, axial divacancy regime in 4H-SiC
E_JT, barrier, hw = 0.060, 0.015, 0.050                  # eV
gap, spin_orbit, bond = 3.2, 1.0e-4, 0.19                # eV, eV, nm (rough)
carbon_mass = 12.0                                       # u
hbar2_over_u = const.hbar ** 2 / const.atomic_mass / const.e * 1e18   # eV nm^2
K = hw ** 2 / hbar2_over_u
ratio = barrier / E_JT
g = ratio / (4 - 2 * ratio)
G = g * K
F = np.sqrt(2 * (K - 2 * G) * E_JT)
rho_min, rho_saddle, rho_c = F / (K - 2 * G), F / (K + 2 * G), F / G
assert abs(lower_energy(rho_min, K, F, G) + E_JT) < 1e-12
assert abs(lower_energy(-rho_saddle, K, F, G) + E_JT - barrier) < 1e-12

# ---- all zeros of w by algebra, complex solutions allowed
xs, ys = sp.symbols("x y")
Fs, Gs = sp.symbols("F G", positive=True)
solutions = sp.solve([Fs * xs + Gs * (xs ** 2 - ys ** 2),
                      Fs * ys - 2 * Gs * xs * ys], [xs, ys], dict=True)
assert len(solutions) == 4
points = []
for s in solutions:
    px, py = [complex(sp.N(s[v].subs({Fs: F, Gs: G}))) for v in (xs, ys)]
    assert abs(px.imag) + abs(py.imag) < 1e-12           # every solution is real
    points.append(px.real + 1j * py.real)
predicted = [0] + [rho_c * np.exp(1j * np.pi * k / 3) for k in (1, 3, 5)]
for p in predicted:
    assert min(abs(p - q) for q in points) < 1e-10 * rho_c
points.sort(key=lambda p: (abs(p) > 1e-9, np.angle(p) % (2 * np.pi)))
E_c = lower_energy(points[1], K, F, G)
assert abs(E_c - K * F ** 2 / (2 * G ** 2)) < 1e-9 * E_c

# ---- Jacobian by finite differences, cone slopes by diagonalization
step = 1e-5 * rho_c
jacobians = []
for p in points:
    dx = (coupling(p + step, F, G) - coupling(p - step, F, G)) / (2 * step)
    dy = (coupling(p + 1j * step, F, G) - coupling(p - 1j * step, F, G)) / (2 * step)
    jacobians.append((dx.real * dy.imag - dx.imag * dy.real) / F ** 2)
assert np.allclose(jacobians, [1, -3, -3, -3], atol=1e-6)
slopes = []
for p in points[1:]:
    radial = p / abs(p)
    for direction in (radial, 1j * radial):
        e = np.linalg.eigvalsh(electronic_matrix(
            coupling(p + step * direction, F, G))[0])
        slopes.append((e[1] - e[0]) / (2 * step * F))
assert np.allclose(slopes, [1, 3] * 3, atol=1e-3)        # curvature adds order 1e-5

# ---- transport of the lower state round loops (centre, radius in units of F/G)
loops = [("origin only", 0, 0.5), ("one outer point", -1, 0.1),
         ("origin + one outer", -0.5, 0.6), ("origin + two outer", 0.4, 1.1),
         ("all four", 0, 1.5), ("no point", 0.5, 0.2)]
loop_results = []
for name, centre, radius in loops:
    w = coupling(rho_c * (centre + radius * unit_circle), F, G)
    inside = [abs(p / rho_c - centre) < radius for p in points]
    index_sum = sum(int(np.sign(j)) for j, i in zip(jacobians, inside) if i)
    turns, sign = winding(w), transported_sign(w)
    assert turns == index_sum
    assert sign == (-1) ** sum(inside)
    loop_results.append((name, sum(inside), turns, sign))
assert loop_results[4][1:] == (4, -2, 1)

# ---- stationary points, low-energy loop and the energy cost, for several g
for gg in (g, 0.2, 0.45):
    r0, rs, rc = 1 / (1 - 2 * gg), 1 / (1 + 2 * gg), 1 / gg
    found = minimize(lambda q: lower_energy(q[0] + 1j * q[1], 1, 1, gg),
                     [0.8 * r0, 0.1 * r0], method="Nelder-Mead",
                     options=dict(xatol=1e-8, fatol=1e-13, maxiter=2000))
    assert abs(found.fun + r0 / 2) < 1e-8
    assert abs(np.hypot(*found.x) - r0) < 1e-4 * r0
    d = 1e-3
    e0, ex1, ex2, ey1, ey2 = [lower_energy(-rs + s, 1, 1, gg)
                              for s in (0, d, -d, 1j * d, -1j * d)]
    assert abs(e0 + rs / 2) < 1e-12
    assert abs(ex1 - ex2) / (2 * d) < 1e-8 and abs(ey1 - ey2) / (2 * d) < 1e-8
    assert ex1 + ex2 - 2 * e0 > 0 > ey1 + ey2 - 2 * e0   # a true saddle
    star = (rs + (r0 - rs) * (1 + np.cos(3 * phi)) / 2) * unit_circle
    assert transported_sign(coupling(star, 1, gg)) == -1
    crossing_energy = lower_energy(-rc, 1, 1, gg)
    beyond = [lower_energy(-rc * s, 1, 1, gg) for s in np.linspace(1.001, 6, 60)]
    assert min(beyond) > crossing_energy and np.all(np.diff(beyond) > 0)

# ---- cubic coupling: threshold G^2/(4F) for losing the outer points
threshold = 0.25                                         # for F = G = 1
below, above = 0.9 * threshold, 1.1 * threshold
assert transported_sign(coupling(2.0 * unit_circle, 1, 1, below)) == 1
assert transported_sign(coupling(4.0 * unit_circle, 1, 1, below)) == -1
for radius in (0.5, 1.0, 2.0, 4.0, 8.0):
    assert transported_sign(coupling(radius * unit_circle, 1, 1, above)) == -1
cubic_share = G ** 2 / (4 * F) * rho_min ** 2 / F        # cubic/linear at minimum

# ---- spin-orbit coupling: deviation of the loop phase from a multiple of pi
h = spin_orbit / 2
phase_errors = []
for radius, nominal in ((rho_min, np.pi), (1.5 * rho_c, 0.0)):
    w = coupling(radius * unit_circle, F, G)
    overlaps = loop_overlaps(w, h)
    phase = np.angle(np.prod(overlaps / np.abs(overlaps)))
    error = abs(nominal - abs(phase))
    dtheta = np.angle(np.roll(w, -1) / w)
    integral = abs(0.5 * np.sum(h / np.sqrt(np.abs(w) ** 2 + h ** 2) * dtheta))
    assert abs(error - integral) < 2e-3 * integral
    phase_errors.append(error)

# ---- three wells on a ring: level order with and without the sign change
for sign, ground_degeneracy in ((1, 1), (-1, 2)):
    ring = -np.array([[0, 1, sign], [1, 0, 1], [sign, 1, 0]], dtype=float)
    e = np.linalg.eigvalsh(ring)
    assert np.sum(np.abs(e - e[0]) < 1e-10) == ground_degeneracy


# ---- full vibronic Hamiltonian in a two-dimensional oscillator basis
def vibronic(quanta):
    n = quanta + 1
    off = np.sqrt(np.arange(1, n + 2) / 2)
    X = np.diag(off, 1) + np.diag(off, -1)
    q1, q2, one = X[:n, :n], (X @ X)[:n, :n], np.eye(n)
    nx, ny = [a.ravel() for a in np.meshgrid(range(n), range(n), indexing="ij")]
    keep = np.flatnonzero(nx + ny <= quanta)

    def pair(a, b):
        return np.kron(a, b)[np.ix_(keep, keep)]

    length = np.sqrt(hbar2_over_u / hw)
    f = F * length / hw
    along_z = f * pair(q1, one) + g * (pair(q2, one) - pair(one, q2))
    along_x = f * pair(one, q1) - 2 * g * pair(q1, q1)
    free = np.diag((nx + ny + 1.0)[keep])
    H = np.block([[free + along_z, along_x], [along_x, free - along_z]])
    e, v = eigh(H, subset_by_index=[0, 3])
    r2 = np.kron(np.eye(2), pair(q2, one) + pair(one, q2))
    mean_r2 = np.mean([v[:, k] @ r2 @ v[:, k] for k in (0, 1)])
    return e * hw, np.sqrt(mean_r2) * length


levels_small, _ = vibronic(20)
levels, rms_radius = vibronic(27)
assert np.max(np.abs(levels - levels_small)) < 1e-4 * hw
assert abs(levels[1] - levels[0]) < 1e-9                 # ground doublet
assert levels[2] - levels[1] > 1e-3 * hw and levels[3] - levels[2] > 1e-3 * hw

# ---- barrier share that would bring the outer points down to the band gap
def outer_energy(r):
    gr = r / (4 - 2 * r)
    return E_JT * (1 - 2 * gr) / gr ** 2


assert abs(outer_energy(ratio) - E_c) < 1e-9 * E_c
ratio_gap = brentq(lambda r: outer_energy(r) - gap, 0.05, 0.95)
atom_shift = rho_c / np.sqrt(3 * carbon_mass)            # shared by three C atoms
atom_shift_min = rho_min / np.sqrt(3 * carbon_mass)
kT = const.k * 300 / const.e

print("INPUTS (rough)")
print(f"Jahn-Teller energy            {1e3*E_JT:.1f} meV")
print(f"barrier between minima        {1e3*barrier:.1f} meV")
print(f"mode quantum                  {1e3*hw:.1f} meV")
print(f"band gap                      {gap:.1f} eV")
print(f"spin-orbit splitting          {1e3*spin_orbit:.2f} meV")
print(f"bond length                   {bond:.2f} nm")
print(f"carbon mass                   {carbon_mass:.1f} u")
print("MODEL CONSTANTS")
print(f"K                             {K:.3f} eV/(nm^2 u)")
print(f"F                             {F:.4f} eV/(nm sqrt(u))")
print(f"G                             {G:.4f} eV/(nm^2 u)")
print(f"g = G/K                       {g:.5f}")
print(f"radius of minima              {rho_min:.5f} nm sqrt(u)")
print(f"radius of saddles             {rho_saddle:.5f} nm sqrt(u)")
print(f"radius of outer points        {rho_c:.5f} nm sqrt(u)")
print(f"outer radius / minimum radius {rho_c/rho_min:.3f}")
print("INTERSECTIONS: x, y in nm sqrt(u); Jacobian/F^2")
for p, j in zip(points, jacobians):
    print(f"  x={p.real+0.0:8.4f}  y={p.imag+0.0:8.4f}  J={j:6.3f}")
print(f"outer cone slopes / F         {slopes[0]:.3f} radial, {slopes[1]:.3f} tangential")
print(f"energy of outer points        {E_c:.3f} eV above central point")
print("LOOPS: points enclosed, winding, sign of returned state")
for name, count, turns, sign in loop_results:
    print(f"  {name:20s} {count:2d} {turns:3d} {sign:3d}")
print("VIBRONIC LEVELS above the ground doublet")
print(f"doublet splitting below 1e-6 meV: {abs(levels[1]-levels[0])*1e3 < 1e-6}")
print(f"first excited level (singlet) {1e3*(levels[2]-levels[0]):.2f} meV")
print(f"next level                    {1e3*(levels[3]-levels[0]):.2f} meV")
print(f"rms radius, ground doublet    {rms_radius:.5f} nm sqrt(u)")
print("WHAT THE MODEL NEGLECTS")
print(f"outer-point energy / band gap {E_c/gap:.2f}")
print(f"C atom shift at minima        {atom_shift_min:.4f} nm")
print(f"C atom shift at outer points  {atom_shift:.4f} nm")
print(f"that shift / bond length      {atom_shift/bond:.2f}")
print(f"cubic/linear coupling at minimum that removes outer points: {100*cubic_share:.3f} %")
print(f"phase error, loop at minima   {phase_errors[0]:.2e} rad")
print(f"phase error, loop round four  {phase_errors[1]:.2e} rad")
print(f"zero-point energy, two modes  {1e3*hw:.1f} meV")
print(f"kT at 300 K                   {1e3*kT:.2f} meV")
print(f"barrier/E_JT in example       {ratio:.3f}")
print(f"barrier/E_JT for outer points at gap energy: {ratio_gap:.3f}")
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough)
Jahn-Teller energy            60.0 meV
barrier between minima        15.0 meV
mode quantum                  50.0 meV
band gap                      3.2 eV
spin-orbit splitting          0.10 meV
bond length                   0.19 nm
carbon mass                   12.0 u
MODEL CONSTANTS
K                             59.806 eV/(nm^2 u)
F                             2.4802 eV/(nm sqrt(u))
G                             4.2719 eV/(nm^2 u)
g = G/K                       0.07143
radius of minima              0.04838 nm sqrt(u)
radius of saddles             0.03629 nm sqrt(u)
radius of outer points        0.58059 nm sqrt(u)
outer radius / minimum radius 12.000
INTERSECTIONS: x, y in nm sqrt(u); Jacobian/F^2
  x=  0.0000  y=  0.0000  J= 1.000
  x=  0.2903  y=  0.5028  J=-3.000
  x= -0.5806  y=  0.0000  J=-3.000
  x=  0.2903  y= -0.5028  J=-3.000
outer cone slopes / F         1.000 radial, 3.000 tangential
energy of outer points        10.080 eV above central point
LOOPS: points enclosed, winding, sign of returned state
  origin only           1   1  -1
  one outer point       1  -1  -1
  origin + one outer    2   0   1
  origin + two outer    3  -1  -1
  all four              4  -2   1
  no point              0   0   1
VIBRONIC LEVELS above the ground doublet
doublet splitting below 1e-6 meV: True
first excited level (singlet) 14.57 meV
next level                    31.03 meV
rms radius, ground doublet    0.05293 nm sqrt(u)
WHAT THE MODEL NEGLECTS
outer-point energy / band gap 3.15
C atom shift at minima        0.0081 nm
C atom shift at outer points  0.0968 nm
that shift / bond length      0.51
cubic/linear coupling at minimum that removes outer points: 0.174 %
phase error, loop at minima   1.33e-03 rad
phase error, loop round four  1.74e-04 rad
zero-point energy, two modes  50.0 meV
kT at 300 K                   25.85 meV
barrier/E_JT in example       0.250
barrier/E_JT for outer points at gap energy: 0.386
done: every assertion held
```
